## Auger energy budget after core ionisation

A photon of energy $h\nu$ removes a core electron from a sulfonium salt, and the core hole then decays by emitting an Auger electron. The energy budget follows from these premises:

- One photon is absorbed by the salt in its ground state, which sets the zero of energy for the salt.
- Each state with holes has a sharp energy. Lifetime widths and the motion of the nuclei are left out.
- The core hole decays by emitting one electron and no photon.
- The photoelectron is far away before the decay, so the two electrons exchange no energy.
- Kinetic energies are counted from the vacuum level, before any loss in the surrounding resist.

The core binding energy $B$ is the energy of the state with one core hole. The final state has two valence holes and the energy

$$E_2 = I_1 + I_2 + U ,$$

where $I_1$ and $I_2$ are the ionisation energies for the two holes taken singly. The effective hole–hole energy $U$ is defined by this equation, so it includes the response of the other electrons.

The model salt has a carbon 1s level, a sulfur 2p level treated as single, and two valence spin orbitals. Its parameters are assumed:

| Quantity | Assumed value / eV |
|---|---|
| carbon 1s binding energy $B_\mathrm{C}$ | 290 |
| sulfur 2p binding energy $B_\mathrm{S}$ | 170 |
| $I_1$ | 9 |
| $I_2$ | 11 |
| $U$ | 12 |

They give $E_2$ = 32 eV. All energies computed below belong to this model. The task is to find the Auger electron that follows absorption at 92 eV and at 185 eV.

### An attempt that goes wrong

**The following argument is wrong and ends in a wrong answer.**

**Line 1.** The photoelectron has the energy $h\nu - B$ and the Auger electron $B - E_2$. Their sum is $h\nu - E_2$, which does not contain $B$.

**Line 2.** Since $B$ drops out of the sum, the photon energy need not be compared with $B$. The Auger path is open whenever $B > E_2$ and $h\nu > E_2$. Carbon 1s meets both conditions at 92 eV and at 185 eV.

**Line 3.** The Auger electron therefore has the energy

$$K_\mathrm{A} = B_\mathrm{C} - E_2 ,$$

which is 258 eV at either photon energy.

**Wrong answer:** a photon of 92 eV releases a carbon 1s Auger electron of 258 eV, and so does a photon of 185 eV.

### The symptom

At the lower photon energy, the claimed Auger electron carries 166 eV more than the photon supplied. The salt began in its ground state and had no energy to add.

The sum in line 1 hides this. At 92 eV it is 60 eV, a positive number that raises no alarm. Its two parts tell a different story: the Auger electron is assigned 258 eV and the photoelectron −198 eV. A free electron at rest has zero kinetic energy, so a negative value means that the photoelectron cannot leave.

### The faulty line

Line 1 is correct as algebra. The fault is in line 2, which infers from a sum independent of $B$ that the photon energy need not be compared with $B$. A positive sum puts a final state with two holes and two free electrons within reach of the photon energy. It does not show that a core hole can be formed on the way. That step has its own condition, $h\nu > B$, which line 2 discards.

### The mended derivation

Energy is conserved in each step separately. In the first step the photon energy is divided between the core-hole state and the photoelectron:

$$h\nu = B + K_\mathrm{p}
\quad\Longrightarrow\quad
K_\mathrm{p} = h\nu - B .$$

In the second step the energy of the core-hole state is divided between the two-hole state and the Auger electron:

$$B = E_2 + K_\mathrm{A}
\quad\Longrightarrow\quad
K_\mathrm{A} = B - E_2 = B - I_1 - I_2 - U .$$

The photon energy does not appear in $K_\mathrm{A}$. It decides whether the first step takes place, and the second step needs the hole that the first one leaves. Both electrons escape with positive kinetic energy when $K_\mathrm{p} > 0$ and $K_\mathrm{A} > 0$, that is, when

$$\boxed{\,E_2 < B < h\nu\,}$$

Under this condition the sum is

$$\boxed{\,K_\mathrm{p} + K_\mathrm{A} = h\nu - E_2\,}$$

The binding energy cancels because the first step stores $B$ in the salt and the second step draws on the same $B$. It still fixes how the sum is divided. Since $K_\mathrm{p} > 0$, the result also gives an upper bound:

$$K_\mathrm{A} < h\nu - E_2 .$$

An Auger energy above this bound has been assigned to a shell that the photon cannot ionise.

**Photon energy of 92 eV.** Both core binding energies exceed the photon energy, so neither core hole is formed. Single ionisation of the valence orbitals gives photoelectrons of 83 eV and 81 eV. The holes they leave have energies $I_1$ and $I_2$, both below $E_2$, and cannot decay to the two-hole state. The model therefore has no Auger electron at this photon energy.

**Photon energy of 185 eV.** The carbon 1s level remains closed, because $B_\mathrm{C} > h\nu$. The sulfur 2p level satisfies $E_2 < B_\mathrm{S} < h\nu$. Its photoelectron has 15 eV and its Auger electron 138 eV. Together they carry 153 eV, and the remaining 32 eV stays in the two-hole state. The Auger electron takes 90.2 % of the kinetic energy.

### The size of the error

Suppose that a binding energy $B'$ is used in place of the correct $B$. The errors in the two kinetic energies are

$$\Delta K_\mathrm{A} = (B' - E_2) - (B - E_2) = B' - B ,$$

$$\Delta K_\mathrm{p} = (h\nu - B') - (h\nu - B) = -(B' - B) .$$

They cancel in the sum, so a check of the total energy cannot reveal the wrong shell. For sulfur 2p ionisation at 185 eV, with carbon 1s put in its place, the budget becomes:

| Energy / eV | Wrong: carbon 1s | Correct: sulfur 2p | Error |
|---|---|---|---|
| photoelectron | −105 | 15 | −120 |
| Auger electron | 258 | 138 | 120 |
| sum | 153 | 153 | 0 |

The Auger energy is too high by 120 eV, or 87.0 % of its correct value. This absolute error equals $B_\mathrm{C} - B_\mathrm{S}$ and does not depend on the assumed $I_1$, $I_2$ and $U$. The bound exposes it at once: the claimed 258 eV lies above $h\nu - E_2$, which is 153 eV.